# Parallel Conductance of Interface Traps at One Discrete Energy: test program

```python
"""Parallel conductance of interface traps at one discrete energy.

Result under test, for a MOS capacitor on n-type material in depletion:
    Gp/omega = Cit * omega*tau / (1 + (omega*tau)**2)
    Cit = q^2 Nt f0 (1-f0) / kT,   tau = f0 / (capture coefficient * ns)
so that, at fixed bias, the peak over frequency is Cit/2 at omega*tau = 1.
Nt: traps per area; f0: equilibrium occupancy; ns: surface electron density;
Gp: conductance parallel to the depletion capacitance, oxide removed.
psi: surface potential relative to the bulk (negative in depletion).
Lengths are in cm, potentials in V, capacitances in F/cm^2, times in s.
Material inputs are rough typical values for SiO2 on n-type 4H-SiC.
"""
import math
from types import SimpleNamespace
import numpy as np
from scipy.constants import elementary_charge as q, k, m_e, hbar, epsilon_0
from scipy.integrate import solve_ivp, quad
from scipy.optimize import minimize_scalar

TEMP = 300.0
DONORS = 1e16            # cm^-3
TRAPS = 5e10             # cm^-2
DEPTH = 0.35             # eV, conduction band edge minus trap level
SIGMA = 1e-15            # cm^2, capture cross section
PSI0 = -0.17             # V
T_OX = 50e-7             # cm
FIXED = 1e11             # cm^-2, random positive oxide charge
MASSES = (0.58, 0.31, 0.33)
VALLEYS = 3
GAP = 3.26               # eV
DONOR_DEPTH = 0.10       # eV
MOBILITY = 900.0         # cm^2/Vs
EPI = 10e-4              # cm, epitaxial layer thickness
BARRIER, OX_MASS = 2.7, 0.42   # eV, electron masses
EPS_S = 9.7 * epsilon_0 / 100
EPS_OX = 3.9 * epsilon_0 / 100
COX = EPS_OX / T_OX
VT = k * TEMP / q
M_DOS = float(np.prod(MASSES)) ** (1 / 3)


def level(psi, temp=TEMP):
    """Equilibrium occupancy, rates and derived Cit and tau at one bias."""
    vt = k * temp / q
    nc = 2 * VALLEYS * (M_DOS * m_e * k * temp / (2 * np.pi * hbar**2))**1.5 * 1e-6
    speed = 100 * np.sqrt(8 * k * temp / (np.pi * M_DOS * m_e))
    ns = DONORS * np.exp(psi / vt)
    ec_minus_ef = vt * np.log(nc / ns)
    f = 1 / (1 + np.exp((ec_minus_ef - DEPTH) / vt))
    capture = SIGMA * speed * ns
    emission = SIGMA * speed * nc * np.exp(-DEPTH / vt)
    return SimpleNamespace(f=f, ns=ns, nc=nc, speed=speed, capture=capture,
                           emission=emission, ec_ef=ec_minus_ef,
                           cit=q * TRAPS * f * (1 - f) / vt, tau=f / capture)


def loss(cit, x):
    return cit * x / (1 + x * x)


def find_peak(func, low, high):
    r = minimize_scalar(lambda s: -func(s), bounds=(low, high),
                        method="bounded", options={"xatol": 1e-5})
    return r.x, -r.fun


def driven_trap(psi, omega, amplitude=3e-3 * VT):
    """Integrate the nonlinear rate equation over one period of the drive.

    Two starting occupancies (0 and 1) are combined into the periodic solution,
    which is allowed because the equation is linear in the occupancy.
    Returns trap capacitance, conductance/omega and mean occupancy.
    """
    s = level(psi)
    cap, emi, u = float(s.capture), float(s.emission), amplitude / VT

    def rate(theta, y):
        return (cap * math.exp(u * math.sin(theta)) * (1 - y) - emi * y) / omega

    theta = np.linspace(0, 2 * np.pi, 129)
    sol = solve_ivp(rate, (0, theta[-1]), [0.0, 1.0], method="DOP853",
                    t_eval=theta, rtol=1e-10, atol=1e-12, max_step=0.1)
    fa, fb = sol.y
    start = fa[-1] / (1 - (fb[-1] - fa[-1]))
    f = (fa + start * (fb - fa))[:-1]
    th = theta[:-1]
    scale = 2 * q * TRAPS / amplitude
    return (scale * np.mean(f * np.sin(th)), -scale * np.mean(f * np.cos(th)),
            np.mean(f))


def space_charge(psi):
    v = psi / VT
    return math.sqrt(2 * EPS_S * q * VT * DONORS * (math.exp(v) - v - 1))


def depletion_cap(psi):
    return EPS_S * q * DONORS * (1 - math.exp(psi / VT)) / space_charge(psi)


base = level(PSI0)
CD = depletion_cap(PSI0)
W0 = 1 / base.tau


def driven_gate(omega, amplitude=2e-4):
    """Drive the gate; charge balance fixes psi at each instant.

    Returns measured capacitance and measured conductance/omega.
    """
    f0, coeff, emi = float(base.f), float(base.capture / base.ns), float(base.emission)
    v_dc = PSI0 - (space_charge(PSI0) - q * TRAPS * f0) / COX

    def surface(theta, f):
        vg = v_dc + amplitude * math.sin(theta)
        p = PSI0
        for _ in range(5):
            miss = COX * (vg - p) + space_charge(p) - q * TRAPS * f
            p += miss / (COX + depletion_cap(p))
        return vg, p

    def rate(theta, y):
        _, p = surface(theta, y[0])
        n = DONORS * math.exp(p / VT)
        return [(coeff * n * (1 - y[0]) - emi * y[0]) / omega]

    periods = math.ceil(25 * omega * base.tau / (2 * math.pi)) + 1
    th = 2 * np.pi * (periods - 1 + np.arange(64) / 64)
    sol = solve_ivp(rate, (0, 2 * np.pi * periods), [f0], method="DOP853",
                    t_eval=th, rtol=1e-10, atol=1e-12, max_step=0.25)
    charge = []
    for t, f in zip(th, sol.y[0]):
        vg, p = surface(t, f)
        charge.append(COX * (vg - p))
    charge = np.array(charge) - np.mean(charge)
    return (2 * np.mean(charge * np.sin(th)) / amplitude,
            -2 * np.mean(charge * np.cos(th)) / amplitude)


# Static trap capacitance: slope of the equilibrium trapped charge.
h = 1e-5
slope = q * TRAPS * (level(PSI0 + h).f - level(PSI0 - h).f) / (2 * h)
assert abs(slope / base.cit - 1) < 1e-6

# Time-domain response against the derived formulas, several biases.
worst = 0.0
for psi in (-0.12, PSI0, -0.22):
    s = level(psi)
    for x in (0.2, 1.0, 5.0):
        c_sim, g_sim, f_mean = driven_trap(psi, x / s.tau)
        worst = max(worst, abs(g_sim / loss(s.cit, x) - 1),
                    abs(c_sim * (1 + x * x) / s.cit - 1))
        assert abs(f_mean - s.f) < 1e-5
assert worst < 3e-4

# Peak position, height and half-height points of the simulated curve.
ln_x, top = find_peak(lambda t: driven_trap(PSI0, W0 * math.exp(t))[1], -1.5, 1.5)
x_sim = math.exp(ln_x)
assert abs(x_sim - 1) < 0.01 and abs(top / (base.cit / 2) - 1) < 3e-4
for x in (2 - math.sqrt(3), 2 + math.sqrt(3)):
    assert abs(driven_trap(PSI0, x * W0)[1] / top - 0.5) < 3e-4

# Depletion charge: integrate Poisson's equation from the bulk to the surface.
def reached(t, y):
    return y[0] - PSI0 / VT
reached.terminal = True
pois = solve_ivp(lambda t, y: [y[1], math.expm1(y[0])], (0, 40), [-1e-4, -1e-4],
                 events=reached, rtol=1e-10, atol=1e-13)
debye = math.sqrt(EPS_S * VT / (q * DONORS))
q_pois = EPS_S * VT / debye * abs(pois.y_events[0][0][1])
assert abs(q_pois / space_charge(PSI0) - 1) < 1e-5
cd_fd = (space_charge(PSI0 - h) - space_charge(PSI0 + h)) / (2 * h)
assert abs(cd_fd / CD - 1) < 1e-6

# Whole capacitor: oxide removal recovers the trap conductance.
def remove_oxide(cm, g):
    return COX**2 * g / (g**2 + (COX - cm)**2)

for x in (0.3, 1.0, 3.0):
    cm, gm = driven_gate(x * W0)
    assert abs(remove_oxide(cm, gm) / loss(base.cit, x) - 1) < 1e-3
cm1, gm1 = driven_gate(W0)
x_raw = 1 + base.cit / (COX + CD)
raw_top = COX**2 * base.cit / (2 * (COX + CD) * (COX + CD + base.cit))
ln_raw, raw_sim = find_peak(lambda t: driven_gate(W0 * math.exp(t))[1], -1.0, 2.0)
assert abs(math.exp(ln_raw) / x_raw - 1) < 0.01
assert abs(raw_sim / raw_top - 1) < 1e-3

# Continuum of levels, by quadrature over energy in units of kT.
def continuum(x):
    def part(e):
        f = 1 / (1 + math.exp(e))
        return f * (1 - f) * x * f / (1 + (x * f)**2)
    return quad(part, -40, 40, points=[0], limit=200)[0]

for x in (0.5, 2.0, 8.0):
    assert abs(continuum(x) - math.log(1 + x * x) / (2 * x)) < 1e-7
x_cont, top_cont = find_peak(continuum, 0.5, 5.0)

# Bias sweep at fixed frequency: the maximum is elsewhere.
def at_bias(psi):
    s = level(psi)
    return loss(s.cit, W0 * s.tau)

psi_best, sweep_top = find_peak(at_bias, -0.3, -0.05)
x_sweep = W0 * level(psi_best).tau
assert abs(x_sweep - 1) > 0.05 and sweep_top > base.cit / 2
assert abs(driven_trap(psi_best, W0)[1] / sweep_top - 1) < 3e-4

# Neglected effects, sized for the numbers of the example.
width = EPS_S / CD
spread = q * math.sqrt(FIXED + TRAPS * base.f) / width / (COX + CD)
z = np.linspace(-6, 6, 601)
weight = np.exp(-z * z / 2)
weight /= weight.sum()
patches = level(PSI0 + spread * z)
cit_mean = float(np.sum(weight * patches.cit))
ln_fl, top_fl = find_peak(
    lambda t: float(np.sum(weight * loss(patches.cit, W0 * math.exp(t) * patches.tau))),
    -3, 3)
big = {a: driven_trap(PSI0, W0, a * 1e-3)[1] / (base.cit / 2) for a in (10, 25)}
hot = level(PSI0, 450.0)

def angular(phi, c):
    s2 = 1 - c * c
    return math.sqrt(s2 * math.cos(phi)**2 / MASSES[0]
                     + s2 * math.sin(phi)**2 / MASSES[1] + c * c / MASSES[2])

nodes, wts = np.polynomial.legendre.leggauss(24)
phis = 2 * np.pi * np.arange(48) / 48
speed_ratio = math.sqrt(M_DOS) * sum(
    w / 2 * np.mean([angular(p, c) for p in phis]) for c, w in zip(nodes, wts))
half_k = base.nc * math.exp(-DONOR_DEPTH / VT) / 2
ionized = (-half_k + math.sqrt(half_k**2 + 4 * half_k * DONORS)) / (2 * DONORS)
degeneracy = DONORS / base.nc / 2**1.5
log_hole = (math.log(SIGMA * base.speed * base.nc * base.tau)
            - (GAP - DEPTH) / VT) / math.log(10)
rho = 1 / (q * MOBILITY * DONORS)
kappa = math.sqrt(2 * OX_MASS * m_e * BARRIER * q) / hbar / 100
log_tunnel = -2 * kappa * T_OX / math.log(10)
field_s = space_charge(PSI0) / EPS_S
field_ox = (space_charge(PSI0) + q * FIXED - q * TRAPS * base.f) / EPS_OX

nF = 1e9
print(f"temperature {TEMP:.0f} K, kT/q {VT*1e3:.3f} mV")
print(f"donors {DONORS:.1e} cm^-3, traps {TRAPS:.1e} cm^-2")
print(f"trap depth {DEPTH:.2f} eV, cross section {SIGMA:.0e} cm^2")
print(f"surface potential {PSI0:.2f} V, oxide {T_OX*1e7:.0f} nm")
print(f"relative permittivity: SiC {EPS_S*100/epsilon_0:.1f}, oxide {EPS_OX*100/epsilon_0:.1f}")
print(f"masses {MASSES} m_e, valleys {VALLEYS}, mean mass {M_DOS:.3f} m_e")
print(f"band density of states {base.nc:.3e} cm^-3")
print(f"mean thermal speed {base.speed:.3e} cm/s")
print(f"surface electron density {base.ns:.3e} cm^-3")
print(f"E_C - E_F at surface {base.ec_ef:.4f} eV")
print(f"trap occupancy f0 {base.f:.4f}")
print(f"capture rate {base.capture:.4e} 1/s, emission rate {base.emission:.4e} 1/s")
print(f"relaxation time {base.tau*1e6:.4f} us")
print(f"peak frequency {W0/(2*np.pi)/1e3:.2f} kHz, omega {W0:.4e} rad/s")
print(f"trap capacitance Cit {base.cit*nF:.3f} nF/cm^2")
print(f"half of Cit {base.cit/2*nF:.3f} nF/cm^2")
print(f"simulated peak {top*nF:.3f} nF/cm^2 at omega*tau {x_sim:.4f}")
print(f"largest relative error, simulation vs formula {worst:.1e}")
for x in (0.1, 1.0, 10.0):
    print(f"simulated Gp/omega at omega*tau {x:g}: {driven_trap(PSI0, x*W0)[1]*nF:.3f} nF/cm^2")
print(f"oxide capacitance {COX*nF:.3f} nF/cm^2")
print(f"depletion capacitance {CD*nF:.3f} nF/cm^2")
print(f"at omega*tau=1: measured C {cm1*nF:.3f} nF/cm^2")
print(f"at omega*tau=1: measured G/omega {gm1*nF:.3f} nF/cm^2")
print(f"after oxide removal {remove_oxide(cm1, gm1)*nF:.3f} nF/cm^2")
print(f"raw peak: omega*tau {x_raw:.3f}, height {raw_top*nF:.3f} nF/cm^2")
print(f"continuum peak: {top_cont:.4f} q^2 Dit at x {x_cont:.3f}")
print(f"bias sweep maximum: psi {psi_best:.4f} V, omega*tau {x_sweep:.3f}")
print(f"bias sweep maximum height {sweep_top*nF:.3f} nF/cm^2")
print(f"fixed charge {FIXED:.0e} cm^-2, patch size {width*1e7:.1f} nm")
print(f"potential fluctuation {spread*1e3:.1f} mV rms")
print(f"fluctuations: mean Cit {cit_mean*nF:.3f} nF/cm^2")
print(f"fluctuations: peak {top_fl*nF:.3f} nF/cm^2, peak/mean Cit {top_fl/cit_mean:.3f}")
print(f"fluctuations: peak frequency {W0*math.exp(ln_fl)/(2*np.pi)/1e3:.1f} kHz")
for a in big:
    print(f"surface amplitude {a} mV: Gp/omega over Cit/2 at omega*tau=1 {big[a]:.4f}")
print(f"450 K, same psi: f0 {hot.f:.4f}, Cit {hot.cit*nF:.3f} nF/cm^2")
print(f"450 K, same psi: peak frequency {1/hot.tau/(2*np.pi)/1e6:.2f} MHz")
print(f"anisotropic / isotropic mean speed {speed_ratio:.4f}")
print(f"ionized donors in bulk {ionized:.3f} (donor depth {DONOR_DEPTH:.2f} eV)")
print(f"bulk degeneracy correction {degeneracy:.1e}")
print(f"log10(hole emission rate * tau) {log_hole:.1f} (gap {GAP:.2f} eV)")
print(f"layer {EPI*1e4:.0f} um, mobility {MOBILITY:.0f} cm^2/Vs: omega*R*C {W0*rho*EPI*cm1:.1e}")
print(f"omega * dielectric relaxation time {W0*rho*EPS_S:.1e}")
print(f"oxide barrier {BARRIER:.1f} eV, mass {OX_MASS:.2f} m_e: log10 tunnelling {log_tunnel:.0f}")
print(f"field: semiconductor {field_s/1e6:.4f}, oxide {field_ox/1e6:.4f} MV/cm")
print("tests ok")
```

Running it gives:

```
temperature 300 K, kT/q 25.852 mV
donors 1.0e+16 cm^-3, traps 5.0e+10 cm^-2
trap depth 0.35 eV, cross section 1e-15 cm^2
surface potential -0.17 V, oxide 50 nm
relative permittivity: SiC 9.7, oxide 3.9
masses (0.58, 0.31, 0.33) m_e, valleys 3, mean mass 0.390 m_e
band density of states 1.834e+19 cm^-3
mean thermal speed 1.723e+07 cm/s
surface electron density 1.394e+13 cm^-3
E_C - E_F at surface 0.3643 eV
trap occupancy f0 0.3655
capture rate 2.4011e+05 1/s, emission rate 4.1676e+05 1/s
relaxation time 1.5224 us
peak frequency 104.54 kHz, omega 6.5686e+05 rad/s
trap capacitance Cit 71.866 nF/cm^2
half of Cit 35.933 nF/cm^2
simulated peak 35.933 nF/cm^2 at omega*tau 1.0000
largest relative error, simulation vs formula 1.3e-06
simulated Gp/omega at omega*tau 0.1: 7.115 nF/cm^2
simulated Gp/omega at omega*tau 1: 35.933 nF/cm^2
simulated Gp/omega at omega*tau 10: 7.115 nF/cm^2
oxide capacitance 69.063 nF/cm^2
depletion capacitance 68.982 nF/cm^2
at omega*tau=1: measured C 42.769 nF/cm^2
at omega*tau=1: measured G/omega 5.431 nF/cm^2
after oxide removal 35.933 nF/cm^2
raw peak: omega*tau 1.521, height 5.915 nF/cm^2
continuum peak: 0.4024 q^2 Dit at x 1.980
bias sweep maximum: psi -0.1597 V, omega*tau 0.848
bias sweep maximum height 37.993 nF/cm^2
fixed charge 1e+11 cm^-2, patch size 124.5 nm
potential fluctuation 32.1 mV rms
fluctuations: mean Cit 57.203 nF/cm^2
fluctuations: peak 26.531 nF/cm^2, peak/mean Cit 0.464
fluctuations: peak frequency 119.8 kHz
surface amplitude 10 mV: Gp/omega over Cit/2 at omega*tau=1 0.9932
surface amplitude 25 mV: Gp/omega over Cit/2 at omega*tau=1 0.9551
450 K, same psi: f0 0.0299, Cit 5.987 nF/cm^2
450 K, same psi: peak frequency 14.03 MHz
anisotropic / isotropic mean speed 1.0152
ionized donors in bulk 0.953 (donor depth 0.10 eV)
bulk degeneracy correction 1.9e-04
log10(hole emission rate * tau) -43.2 (gap 3.26 eV)
layer 10 um, mobility 900 cm^2/Vs: omega*R*C 1.9e-05
omega * dielectric relaxation time 3.9e-07
oxide barrier 2.7 eV, mass 0.42 m_e: log10 tunnelling -237
field: semiconductor 0.0232, oxide 0.0956 MV/cm
tests ok
```
